**Image energy of an electron midway between grounded plates**

The program tests the result U = −K ln 2/d for a point electron midway between two grounded, perfectly conducting plates, where d is the plate separation and K = e²/(4πε₀). For d = 1 nm the output gives U = −0.998 eV, and a finite-difference solution of Laplace's equation gives the same value to the printed digits. The program asserts that the shell-by-shell sums stay within their error bound, and that one particular rearrangement gives half the energy and leaves the plates at a nonzero potential. It tests the factor one half by integrating the electrostatic pressure over a plate. Further assertions compare the off-centre image series with a wavenumber integral, and the Thomas–Fermi screening formula with direct matching of the fields. With rough values for aluminium, the output shows a change of −0.25 eV if each image plane lies 0.1 nm outside its surface, and of +0.09 eV if the field penetrates with a screening length of 0.05 nm. These two changes are alternative estimates and are not to be added.

## Check in Python

```python
# Result under test: a point electron at rest midway between two grounded,
# perfectly conducting plates a distance d apart in vacuum has image energy
#     U = -K ln(2) / d,   K = e^2 / (4 pi eps0).
# Zero of energy: both plates withdrawn to infinity.
# Lengths are in nm and energies in eV. "Shell n" means the two image charges
# at distance n*d from the electron, with relative sign (-1)^n.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

K = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
d = 1.0                                             # nm
U = -K * np.log(2) / d


def shell_energy(last_shell):
    """Image energy from explicit shells 1..last_shell."""
    n = np.arange(1, last_shell + 1)
    return K / d * np.sum((-1.0) ** n / n)


def induced_potential_fd(cells_per_gap):
    """Laplace solution for the induced potential at a unit charge, d = 1.

    Cylindrical grid, upper half of the gap. The total potential is zero on
    the plate and negligible at the outer radius, so the induced part there
    equals minus the bare Coulomb potential.
    """
    h = 1.0 / cells_per_gap
    nz, nr = cells_per_gap // 2, 4 * cells_per_gap
    i = np.arange(nr)
    up = np.ones(nr)
    up[1:] += 1 / (2 * i[1:])
    up[0] = 4.0
    down = np.ones(nr)
    down[1:] -= 1 / (2 * i[1:])
    diagonal = -2 * np.ones(nr)
    diagonal[0] = -4.0
    radial = diags([down[1:], diagonal, up[:-1]], [-1, 0, 1])
    z_up = np.ones(nz - 1)
    z_up[0] = 2.0                                   # mirror symmetry at z = 0
    axial = diags([np.ones(nz - 1), -2 * np.ones(nz), z_up], [-1, 0, 1])
    matrix = kron(radial, identity(nz)) + kron(identity(nr), axial)
    rhs = np.zeros((nr, nz))
    rhs[:, -1] += 1 / np.sqrt((i * h) ** 2 + 0.25)
    z = np.arange(nz) * h
    rhs[-1, :] += up[-1] / np.sqrt((nr * h) ** 2 + z ** 2)
    return spsolve(matrix.tocsc(), rhs.ravel())[0]


# Test 1: image sum against a direct solution of the boundary-value problem.
coarse, fine = induced_potential_fd(32), induced_potential_fd(64)
U_laplace = 0.5 * K / d * (4 * fine - coarse) / 3   # removes the h^2 error
assert abs(U_laplace - U) < 1e-3
assert abs(U + 1.00) < 0.005

# Test 2: shell sums converge within the maximum-principle bound.
for N in (1, 2, 3, 4, 10, 100, 1000):
    assert abs(shell_energy(N) - U) <= K / ((2 * N + 1) * d)


# Test 3: plate potential left by a finite set of image charges.
def plate_potential(shells, rho):
    """Potential in V on the plate, for a real electron of charge -e."""
    n = np.concatenate(([0], shells, -np.asarray(shells)))
    signs = 1.0 - 2.0 * (np.abs(n) % 2)
    return -K * np.sum(signs / np.sqrt(rho ** 2 + ((n - 0.5) * d) ** 2))


for N in (5, 20):
    left_over = -K * (-1) ** N / np.hypot(0.7, (N + 0.5) * d)
    assert abs(plate_potential(np.arange(1, N + 1), 0.7) - left_over) < 1e-10

# Test 4: one opposite-sign shell, then two same-sign shells, repeatedly.
blocks = 100000
odd = np.arange(1, 2 * blocks, 2)
even = np.arange(2, 4 * blocks + 1, 2)
U_wrong_order = K / d * (np.sum(1.0 / even) - np.sum(1.0 / odd))
V_wrong_order = plate_potential(np.concatenate((odd, even)), 0.7)
assert abs(U_wrong_order - U / 2) < 1e-4
assert abs(V_wrong_order + K * np.log(2) / d) < 1e-4

# Test 5: the factor one half, from the electrostatic pull on one plate.
nodes, weights = np.polynomial.legendre.leggauss(100)
rho, w_rho = 3 * d * (nodes + 1), 3 * d * weights
field = np.zeros_like(rho)
previous = field.copy()
for m in range(4000):
    height = (m + 0.5) * d
    previous = field.copy()
    field = field + 2 * (-1) ** m * height / (rho**2 + height**2) ** 1.5
field = 0.5 * (field + previous)                    # average of last two sums
pull = K / 4 * np.sum(w_rho * rho * field ** 2)     # eV/nm
assert abs(pull - K * np.log(2) / d ** 2) < 1e-5


# Test 6: off-centre image series against the wavenumber integral.
def energy_at(a):
    n = np.arange(1, 1000001)
    terms = 1 / (n*d) - 1 / (2*(n - 1)*d + 2*a) - 1 / (2*n*d - 2*a)
    return K / 2 * np.sum(terms)


def energy_at_integral(a):
    def integrand(k):
        return 2 * np.sinh(k*a) * np.sinh(k*(d - a)) / np.sinh(k*d) - 1
    return K / 2 * quad(integrand, 1e-10, 80 / d, limit=300)[0]


offset = 0.1                                        # nm
U_offset = energy_at(d / 2 - offset)
for a in (0.25 * d, d / 2 - offset, d / 2):
    assert abs(energy_at(a) - energy_at_integral(a)) < 1e-5
assert energy_at(0.25 * d) < U_offset < energy_at(d / 2)

# Rough typical values for clean aluminium surfaces.
work_function = 4.3                                 # eV
screening_length = 0.05                             # nm
plane_shift = 0.1                                   # nm per surface
plasmon_energy = 10.0                               # eV
temperature = 300.0                                 # K


# Test 7: Thomas-Fermi screening formula against direct field matching.
def reflection(k, length):
    q = np.sqrt(k ** 2 + 1 / length ** 2)
    return (q - k) / (q + k)


for k in (0.3, 2.0, 9.0):
    q = np.sqrt(k ** 2 + 1 / screening_length ** 2)
    c, s, g = np.cosh(k*d/2), np.sinh(k*d/2), np.exp(-k*d/2)
    matched = np.linalg.solve([[c, -1.0], [k * s, q]], [-g, k * g])[0]
    r = reflection(k, screening_length)
    assert abs(matched + 2 * r / (np.exp(k*d) + r)) < 1e-10


def screened_energy(length):
    def integrand(k):
        r = reflection(k, length)
        return r / (np.exp(k * d) + r)
    return -K * quad(integrand, 0, 60 / d, limit=300)[0]


U_screened = screened_energy(screening_length)
U_wider_gap = -K * np.log(2) / (d + 2 * screening_length)
assert abs(screened_energy(1e-5) - U) < 1e-4
assert abs(U_screened - U_wider_gap) < 0.005

# Sizes of the other neglected effects.
U_shifted = -K * np.log(2) / (d - 2 * plane_shift)
barrier = work_function + U
confinement = (const.hbar * np.pi / (d * 1e-9))**2 / (2 * const.m_e) / const.e
thermal = const.k * temperature / const.e
speed = np.sqrt(2 * barrier * const.e / const.m_e)
tunnel_time = d * 1e-9 / speed * 1e15               # fs
response_time = const.hbar / (plasmon_energy * const.e) * 1e15
assert tunnel_time > 5 * response_time

print(f"Plate separation d: {d:.2f} nm")
print(f"Coulomb constant K = e^2/(4 pi eps0): {K:.4f} eV nm")
print(f"ln 2: {np.log(2):.5f}")
print(f"Image energy of one plate alone at d/2: {-K / (2*d):.3f} eV")
for N in (1, 2, 3, 4, 10, 11, 100, 1000):
    print(f"Energy from the first {N} shell(s): {shell_energy(N):.4f} eV")
mean = 0.5 * (shell_energy(10) + shell_energy(11))
print(f"Mean of the 10- and 11-shell energies: {mean:.4f} eV")
print(f"Error bound after 100 shells: {K / (201 * d):.4f} eV")
print(f"Image energy, full sum: {U:.4f} eV")
print(f"Image energy, full sum: {U * const.e * 1e19:.3f} x 1e-19 J")
print(f"Image energy, Laplace equation on a grid: {U_laplace:.4f} eV")
print(f"Induced potential at the electron: {-2 * U:.4f} V")
print(f"Pull on one plate, from its surface charge: {pull:.4f} eV/nm")
print(f"Energy from the wrongly ordered sum: {U_wrong_order:.4f} eV")
print(f"Plate potential in that sum: {V_wrong_order:.4f} V")
print(f"Work function (rough, aluminium): {work_function:.1f} eV")
print(f"Mid-gap barrier above Fermi level: {barrier:.2f} eV")
print(f"Image-plane shift per surface (rough): {plane_shift:.2f} nm")
print(f"Energy if shifts narrow the gap: {U_shifted:.3f} eV")
print(f"Change due to these shifts: {U_shifted - U:+.3f} eV")
print(f"Screening length (rough): {screening_length:.2f} nm")
print(f"Energy with field penetration: {U_screened:.3f} eV")
print(f"Energy of a gap d + 2 lambda: {U_wider_gap:.3f} eV")
print(f"Change due to penetration: {U_screened - U:+.3f} eV")
print(f"Displacement from the midpoint: {offset:.2f} nm")
print(f"Energy at that displacement: {U_offset:.3f} eV")
print(f"Change due to displacement: {U_offset - U:+.3f} eV")
print(f"Confinement energy, hard walls d apart: {confinement:.3f} eV")
print(f"Thermal energy kT at {temperature:.0f} K: {thermal:.4f} eV")
print(f"Surface-plasmon energy (rough): {plasmon_energy:.0f} eV")
print(f"Tunnelling time d/sqrt(2*barrier/m): {tunnel_time:.2f} fs")
print(f"Metal response time hbar/plasmon energy: {response_time:.3f} fs")
print(f"Ratio of these times: {tunnel_time / response_time:.1f}")
print("verified")
```

Printed output:

```
Plate separation d: 1.00 nm
Coulomb constant K = e^2/(4 pi eps0): 1.4400 eV nm
ln 2: 0.69315
Image energy of one plate alone at d/2: -0.720 eV
Energy from the first 1 shell(s): -1.4400 eV
Energy from the first 2 shell(s): -0.7200 eV
Energy from the first 3 shell(s): -1.2000 eV
Energy from the first 4 shell(s): -0.8400 eV
Energy from the first 10 shell(s): -0.9297 eV
Energy from the first 11 shell(s): -1.0606 eV
Energy from the first 100 shell(s): -0.9909 eV
Energy from the first 1000 shell(s): -0.9974 eV
Mean of the 10- and 11-shell energies: -0.9951 eV
Error bound after 100 shells: 0.0072 eV
Image energy, full sum: -0.9981 eV
Image energy, full sum: -1.599 x 1e-19 J
Image energy, Laplace equation on a grid: -0.9981 eV
Induced potential at the electron: 1.9962 V
Pull on one plate, from its surface charge: 0.9981 eV/nm
Energy from the wrongly ordered sum: -0.4991 eV
Plate potential in that sum: -0.9981 V
Work function (rough, aluminium): 4.3 eV
Mid-gap barrier above Fermi level: 3.30 eV
Image-plane shift per surface (rough): 0.10 nm
Energy if shifts narrow the gap: -1.248 eV
Change due to these shifts: -0.250 eV
Screening length (rough): 0.05 nm
Energy with field penetration: -0.908 eV
Energy of a gap d + 2 lambda: -0.907 eV
Change due to penetration: +0.091 eV
Displacement from the midpoint: 0.10 nm
Energy at that displacement: -1.061 eV
Change due to displacement: -0.063 eV
Confinement energy, hard walls d apart: 0.376 eV
Thermal energy kT at 300 K: 0.0259 eV
Surface-plasmon energy (rough): 10 eV
Tunnelling time d/sqrt(2*barrier/m): 0.93 fs
Metal response time hbar/plasmon energy: 0.066 fs
Ratio of these times: 14.1
verified
```
